# Planar Hall Correction of Low-Field Harmonic Torque Measurements: a numerical check

```python
"""
Low-field harmonic Hall extraction of spin-orbit torque fields.

Result under test, for a perpendicular magnet in state p = +1 or -1:
    D = (a + 2 xi b)/(1 - 4 xi^2),  F = (b + 2 xi a)/(1 - 4 xi^2)
    a = -2 p h_L,  b = -2 h_T
    h = (dV2/dB)/(d2V1/dB2) at zero field, L: sweep along x, T: along y
D: damping-like field, acting as D (y cross m); F: field-like field along y
(both at peak current); xi: planar/anomalous Hall amplitude ratio.
V1: coefficient of sin(wt); V2: coefficient of cos(2wt).
The inversion is singular at |xi| = 1/2.
The reference side solves m cross B_eff = 0 in full at each current phase.
Fields are in mT, currents in mA, resistances in ohm, voltages in mV.
"""
import numpy as np
from scipy import constants as const

# Rough values for a Pt/Co/AlOx Hall bar, except XI: it is set well above
# the roughly 0.1 reported for this stack, which makes the correction large
BK = 1000.0              # effective anisotropy field, mT
R_A = 0.8                # anomalous Hall amplitude, ohm
XI = 0.3
D_TRUE, F_TRUE = 6.0, 4.0
J_PEAK = 1e11            # A/m^2
WIDTH, T_PT, T_CO = 5e-6, 3e-9, 0.6e-9
I0 = J_PEAK * WIDTH * T_PT * 1e3
PHASE = 2 * np.pi * np.arange(32) / 32


def harmonics(field_x, field_y, xi, D, F, p=1, heating=0.0, thermal=0.0):
    """Return V1 and V2 from the full equilibrium at every phase."""
    bx = np.atleast_1d(field_x).astype(float)[:, None]
    by = np.atleast_1d(field_y).astype(float)[:, None]
    s = np.sin(PHASE)
    k = BK * (1 - heating * s**2)
    shape = np.broadcast(bx, by, s).shape
    mx, my, mz = np.zeros(shape), np.zeros(shape), p * np.ones(shape)

    def effective_field():
        return bx + D * s * mz, by + F * s + 0 * mz, k * mz - D * s * mx

    for _ in range(60):
        ex, ey, ez = effective_field()
        norm = np.sqrt(ex**2 + ey**2 + ez**2)
        mx, my, mz = ex / norm, ey / norm, ez / norm
    ex, ey, ez = effective_field()
    torque = np.array([my * ez - mz * ey, mz * ex - mx * ez,
                       mx * ey - my * ex])
    assert np.max(np.abs(torque)) < 1e-9 * BK
    voltage = I0 * s * R_A * (mz + 2 * xi * mx * my)
    voltage = voltage - 2 * thermal * s**2 * mx
    v1 = 2 * np.mean(voltage * s, axis=1)
    v2 = 2 * np.mean(voltage * np.cos(2 * PHASE), axis=1)
    return v1, v2


def derivatives(azimuth, xi, D, F, **options):
    """Zero-field slope of V2 and curvature of V1 along an azimuth."""
    step = 1.0
    B = step * np.array([-1.0, 0.0, 1.0])
    v1, v2 = harmonics(B * np.cos(azimuth), B * np.sin(azimuth),
                       xi, D, F, **options)
    return (v2[2] - v2[0]) / (2 * step), (v1[2] - 2*v1[1] + v1[0]) / step**2


def readings(xi, D, F, p=1, error=0.0, **options):
    """Uncorrected fields a and b from the simulated harmonics."""
    sx, cx = derivatives(error, xi, D, F, p=p, **options)
    sy, cy = derivatives(np.pi / 2 + error, xi, D, F, p=p, **options)
    return -2 * p * sx / cx, -2 * sy / cy


def correct(a, b, xi):
    det = 1 - 4 * xi**2
    return np.array([(a + 2 * xi * b) / det, (b + 2 * xi * a) / det])


# Extraction from the full simulation, both states, both signs
for p in (1, -1):
    for xi in (-0.3, 0.1, 0.3, 0.8):
        for D, F in ((6.0, 4.0), (6.0, -4.0), (-2.0, 5.0)):
            a, b = readings(xi, D, F, p=p)
            assert np.allclose(correct(a, b, xi), [D, F], atol=3e-3)

# Slopes and curvature in absolute units
scale = I0 * R_A / (2 * BK**2)
for p in (1, -1):
    sx, cx = derivatives(0, XI, D_TRUE, F_TRUE, p=p)
    sy, cy = derivatives(np.pi / 2, XI, D_TRUE, F_TRUE, p=p)
    assert abs(sx / scale - (D_TRUE - 2 * XI * F_TRUE)) < 2e-3
    assert abs(sy / scale - p * (F_TRUE - 2 * XI * D_TRUE)) < 2e-3
    assert abs(cx / (-2 * p * scale) - 1) < 5e-4
    for angle in (0.2, 0.7, 2.0):
        curv = derivatives(angle, XI, D_TRUE, F_TRUE, p=p)[1]
        law = 1 - 2 * p * XI * np.sin(2 * angle)
        assert abs(curv / (-2 * p * scale) - law) < 5e-4


def response_matrix(xi):
    columns = []
    for D, F in ((1.0, 0.0), (0.0, 1.0)):
        columns.append([derivatives(t, xi, D, F)[0] / scale
                        for t in (0, np.pi / 2)])
    return np.array(columns).T


# Singular values of the simulated response
for xi in (-0.5, 0.1, 0.3, 0.45, 0.5, 0.8):
    matrix = response_matrix(xi)
    assert abs(np.linalg.det(matrix) - (1 - 4 * xi**2)) < 5e-5
    singular = np.sort(np.linalg.svd(matrix, compute_uv=False))
    expected = np.sort(np.abs([1 - 2 * xi, 1 + 2 * xi]))
    assert np.allclose(singular, expected, atol=5e-5)

# At xi = 1/2 equal fields are invisible for every sweep direction
for p in (1, -1):
    for angle in np.linspace(0, np.pi, 7):
        blind = derivatives(angle, 0.5, 5.0, 5.0, p=p)[0] / scale
        assert abs(blind) < 2e-3
        blind = derivatives(angle, -0.5, 5.0, -5.0, p=p)[0] / scale
        assert abs(blind) < 2e-3
pair_one = np.array(readings(0.5, 6.0, 4.0))
pair_two = np.array(readings(0.5, 3.0, 1.0))
assert np.allclose(pair_one, pair_two, atol=2e-3)
flat = derivatives(np.pi / 4, 0.5, 0.0, 0.0)[1] / (-2 * scale)
assert abs(flat) < 1e-5

# Finite-field signals
u = 0.3
c = np.sqrt(1 - u**2)
unit = I0 * R_A * u / (2 * BK)
for p in (1, -1):
    for xi in (0.3, 0.5):
        v1x, v2x = harmonics(u * BK, 0, xi, D_TRUE, F_TRUE, p=p)
        v1y, v2y = harmonics(0, u * BK, xi, D_TRUE, F_TRUE, p=p)
        law_x = D_TRUE / c**2 - 2 * xi * F_TRUE
        law_y = p * (F_TRUE / c - 2 * xi * D_TRUE * c)
        assert abs(v2x[0] / unit - law_x) < 4e-3
        assert abs(v2y[0] / unit - law_y) < 4e-3
        assert abs(v1x[0] / (p * I0 * R_A) - c) < 2e-4
        assert abs(v1y[0] / (p * I0 * R_A) - c) < 2e-4
signal_x = harmonics(u * BK, 0, 0.5, D_TRUE, F_TRUE)[1][0] / unit
signal_y = harmonics(0, u * BK, 0.5, D_TRUE, F_TRUE)[1][0] / unit
finite_matrix = np.array([[1 / c**2, -1.0], [-c, 1 / c]])
recovered = np.linalg.solve(finite_matrix, [signal_x, signal_y])
assert np.allclose(recovered, [D_TRUE, F_TRUE], atol=0.03)
finite_det = np.linalg.det(finite_matrix)
assert abs(finite_det - (1 / c**3 - c)) < 1e-12

# Noise propagation, by random sampling and direct solution
SIGMA = 0.05
rng = np.random.default_rng(7)
noise = SIGMA * rng.standard_normal((2, 200000))


def noise_law(xi):
    return SIGMA * np.sqrt(1 + 4 * xi**2) / abs(1 - 4 * xi**2)


for xi in (0.1, 0.3, 0.45, 0.49):
    system = np.array([[1, -2 * xi], [-2 * xi, 1]])
    sampled = np.std(np.linalg.solve(system, noise)[0])
    assert abs(sampled / noise_law(xi) - 1) < 0.01

# Sensitivity to an error in xi
a, b = readings(XI, D_TRUE, F_TRUE)
result = correct(a, b, XI)
dxi = 1e-4
numeric = (correct(a, b, XI + dxi) - correct(a, b, XI - dxi))[0] / (2*dxi)
sensitivity = 2 * (F_TRUE + 2 * XI * D_TRUE) / (1 - 4 * XI**2)
assert abs(numeric / sensitivity - 1) < 2e-3
wrong_xi = correct(a, b, XI + 0.01)

# Finite fit window
WINDOW = 100.0
B = np.linspace(-WINDOW, WINDOW, 21)
fit = []
for fx, fy in ((B, 0 * B), (0 * B, B)):
    v1, v2 = harmonics(fx, fy, XI, D_TRUE, F_TRUE)
    fit.append(-2 * np.polyfit(B, v2, 1)[0] / (2 * np.polyfit(B, v1, 2)[0]))
fitted = correct(fit[0], fit[1], XI)

# Azimuth error
AZIMUTH = 2.0
rotated = correct(*readings(XI, D_TRUE, F_TRUE,
                            error=np.radians(AZIMUTH)), XI)

# Anomalous Nernst voltage: Co heat flows through Co toward the substrate.
# The gradient at the base of the Co is used; with uniform heating the layer
# average is half of it, so the voltage is an upper estimate
RHO, KAPPA_CO, NERNST = 3e-7, 20.0, 0.3e-6   # ohm m, W/(m K), V/K
gradient = RHO * J_PEAK**2 / 2 * T_CO / KAPPA_CO
v_nernst = NERNST * gradient * WIDTH * 1e3
shift_a = 2 * v_nernst * BK / (I0 * R_A)
heated = correct(*readings(XI, D_TRUE, F_TRUE, thermal=v_nernst), XI)
expected = shift_a / (1 - 4 * XI**2) * np.array([1, 2 * XI])
assert np.allclose(heated - result, expected, atol=1e-3)

# Joule heating of the anisotropy: oxide drop plus spreading in silicon
T_OX, KAPPA_OX, KAPPA_SI = 100e-9, 1.4, 150.0
BK_LOSS = 0.003                              # fractional loss per K
flux = RHO * J_PEAK**2 * T_PT
warming = flux * (T_OX / KAPPA_OX + WIDTH / KAPPA_SI)
epsilon = BK_LOSS * warming
strong = correct(*readings(XI, D_TRUE, F_TRUE, heating=0.02), XI)
assert np.allclose(strong / result, 1 + 0.02 / 2, atol=4e-4)

oersted = const.mu_0 * J_PEAK * T_PT / 2 * 1e3
resonance = const.e * BK * 1e-3 / (2 * np.pi * const.m_e) / 1e9

sx, cx = derivatives(0, XI, D_TRUE, F_TRUE)
sy, cy = derivatives(np.pi / 2, XI, D_TRUE, F_TRUE)
print(f"Anisotropy field Bk = {BK:.0f} mT; R_A = {R_A:.2f} ohm")
print(f"Planar ratio xi = {XI:.2f}; R_P = {XI*R_A:.2f} ohm")
print(f"Peak current density = {J_PEAK*1e-4:.1e} A/cm2")
print(f"Width = {WIDTH*1e6:.1f} um; Pt = {T_PT*1e9:.1f} nm;"
      f" Co = {T_CO*1e9:.1f} nm")
print(f"Peak current, all in Pt = {I0:.2f} mA")
print(f"Input D = {D_TRUE:.2f} mT; input F = {F_TRUE:.2f} mT")
print(f"V2 slope along x = {sx*1e6:.3f} nV/mT")
print(f"V2 slope along y = {sy*1e6:.3f} nV/mT")
print(f"V1 curvature along x = {cx*1e6:.3f} nV/mT2")
print(f"V1 curvature along y = {cy*1e6:.3f} nV/mT2")
print(f"Ratio h_L = {sx/cx:.3f} mT; h_T = {sy/cy:.3f} mT")
print(f"Uncorrected a = {a:.3f} mT; b = {b:.3f} mT")
print(f"Determinant 1-4xi^2 = {1-4*XI**2:.3f}")
print(f"Corrected D = {result[0]:.3f} mT = {result[0]*10:.1f} Oe")
print(f"Corrected F = {result[1]:.3f} mT = {result[1]*10:.1f} Oe")
a_neg, b_neg = readings(XI, D_TRUE, -F_TRUE)
print(f"If F = {-F_TRUE:.1f} mT: a = {a_neg:.3f} mT; b = {b_neg:.3f} mT")
print(f"Noise assumed in a and in b = {SIGMA:.3f} mT")
for xi in (0.1, 0.3, 0.45, 0.49):
    condition = np.linalg.cond(response_matrix(xi))
    print(f"xi = {xi:.2f}: condition number = {condition:.2f};"
          f" noise in D = {noise_law(xi):.3f} mT")
print(f"dD/dxi = {sensitivity:.2f} mT per unit xi")
print(f"With xi too large by 0.01: D = {wrong_xi[0]:.3f} mT;"
      f" F = {wrong_xi[1]:.3f} mT")
print(f"xi = 0.5, (D,F) = (6,4) mT: a = {pair_one[0]:.3f},"
      f" b = {pair_one[1]:.3f} mT")
print(f"xi = 0.5, (D,F) = (3,1) mT: a = {pair_two[0]:.3f},"
      f" b = {pair_two[1]:.3f} mT")
print(f"xi = 0.5, field {u*BK:.0f} mT: determinant = {finite_det:.3f}")
print(f"  recovered D = {recovered[0]:.2f} mT; F = {recovered[1]:.2f} mT")
print(f"Fit window +-{WINDOW:.0f} mT: D = {fitted[0]:.3f} mT;"
      f" F = {fitted[1]:.3f} mT")
print(f"Azimuth error {AZIMUTH:.0f} deg: D = {rotated[0]:.3f} mT;"
      f" F = {rotated[1]:.3f} mT")
print(f"Rough resistivity = {RHO*1e8:.0f} uohm cm;"
      f" Co conductivity = {KAPPA_CO:.0f} W/(m K)")
print(f"Rough Nernst coefficient = {NERNST*1e6:.1f} uV/K")
print(f"Gradient at base of Co, 2w amplitude = {gradient*1e-6:.3f} K/um")
print(f"Upper estimates: Nernst voltage N = {v_nernst*1e6:.1f} nV; shift of a ="
      f" {shift_a:.3f} mT")
print(f"With Nernst voltage: D = {heated[0]:.3f} mT; F = {heated[1]:.3f} mT")
print(f"Oxide = {T_OX*1e9:.0f} nm, {KAPPA_OX:.1f} W/(m K);"
      f" silicon = {KAPPA_SI:.0f} W/(m K)")
print(f"Peak warming = {warming:.2f} K; Bk loss = {BK_LOSS*100:.1f} %/K")
print(f"Bias of D and F from Bk loss alone = {epsilon/2*100:.2f} %")
print(f"Oersted field magnitude from Pt = {oersted:.3f} mT")
print(f"Resonance frequency for g = 2: {resonance:.1f} GHz")
print("checks complete")
```

Printed output:

```
Anisotropy field Bk = 1000 mT; R_A = 0.80 ohm
Planar ratio xi = 0.30; R_P = 0.24 ohm
Peak current density = 1.0e+07 A/cm2
Width = 5.0 um; Pt = 3.0 nm; Co = 0.6 nm
Peak current, all in Pt = 1.50 mA
Input D = 6.00 mT; input F = 4.00 mT
V2 slope along x = 2.160 nV/mT
V2 slope along y = 0.240 nV/mT
V1 curvature along x = -1.200 nV/mT2
V1 curvature along y = -1.200 nV/mT2
Ratio h_L = -1.800 mT; h_T = -0.200 mT
Uncorrected a = 3.600 mT; b = 0.400 mT
Determinant 1-4xi^2 = 0.640
Corrected D = 6.000 mT = 60.0 Oe
Corrected F = 4.000 mT = 40.0 Oe
If F = -4.0 mT: a = 8.399 mT; b = -7.600 mT
Noise assumed in a and in b = 0.050 mT
xi = 0.10: condition number = 1.50; noise in D = 0.053 mT
xi = 0.30: condition number = 4.00; noise in D = 0.091 mT
xi = 0.45: condition number = 19.00; noise in D = 0.354 mT
xi = 0.49: condition number = 98.99; noise in D = 1.768 mT
dD/dxi = 23.75 mT per unit xi
With xi too large by 0.01: D = 6.251 mT; F = 4.276 mT
xi = 0.5, (D,F) = (6,4) mT: a = 2.000, b = -2.000 mT
xi = 0.5, (D,F) = (3,1) mT: a = 2.000, b = -2.000 mT
xi = 0.5, field 300 mT: determinant = 0.198
  recovered D = 6.00 mT; F = 4.00 mT
Fit window +-100 mT: D = 6.071 mT; F = 4.067 mT
Azimuth error 2 deg: D = 6.137 mT; F = 3.945 mT
Rough resistivity = 30 uohm cm; Co conductivity = 20 W/(m K)
Rough Nernst coefficient = 0.3 uV/K
Gradient at base of Co, 2w amplitude = 0.045 K/um
Upper estimates: Nernst voltage N = 67.5 nV; shift of a = 0.112 mT
With Nernst voltage: D = 6.176 mT; F = 4.106 mT
Oxide = 100 nm, 1.4 W/(m K); silicon = 150 W/(m K)
Peak warming = 0.94 K; Bk loss = 0.3 %/K
Bias of D and F from Bk loss alone = 0.14 %
Oersted field magnitude from Pt = 0.188 mT
Resonance frequency for g = 2: 28.0 GHz
checks complete
```
